# Escape of a geminate electron–hole pair: notes on the Onsager probability

## 1. Premises and conventions

One photon creates one electron and one hole, separated by the vector $\mathbf r_0$ of length $r_0$. I want the probability that they escape each other instead of recombining. My premises are these:

- The medium is uniform and isotropic with relative permittivity $\varepsilon$ and temperature $T$. The pair is alone, and neither carrier is lost except by recombination with its partner.
- Both carriers move by overdamped diffusion with constant coefficients $D_e$ and $D_h$, and the Einstein relation holds for each. Their random displacements are independent.
- A uniform field of strength $E\ge 0$ points along $+z$. The elementary charge $e$ is positive, and SI units are used.
- Recombination happens at once when the separation falls to a capture radius $R$. At the end I let $R\to0$ for charged pairs.
- Escape means that the pair reaches every separation $L$, however large, before it reaches $R$.

I use the relative vector $\mathbf r=\mathbf r_h-\mathbf r_e$, with length $r$ and angle $\theta$ from the field. The hole feels the force $e\mathbf E+\mathbf F_C$, where $\mathbf F_C$ is the Coulomb force of the electron on it. The electron feels the opposite force. Subtracting the two drift velocities gives

$$\mathbf v_h-\mathbf v_e=\frac{D_h+D_e}{k_BT}\,(e\mathbf E+\mathbf F_C).$$

The relative motion is therefore that of one diffusing particle with $D=D_h+D_e$. I define two parameters,

$$r_c=\frac{e^2}{4\pi\varepsilon_0\varepsilon k_BT},\qquad f=\frac{eE}{k_BT}.$$

The first is a length, at which the Coulomb energy equals $k_BT$ in magnitude. The second is an inverse length. The potential energy divided by $k_BT$ is

$$u(\mathbf r)=-\frac{r_c}{r}-f\,r\cos\theta .$$

## 2. The backward equation

Let $p(\mathbf r)$ be the escape probability from a starting separation $\mathbf r$. In a short time $\delta t$ the separation changes by $\delta\mathbf r$, with

$$\langle\delta r_i\rangle=-D\,\partial_i u\,\delta t,\qquad \langle\delta r_i\,\delta r_j\rangle=2D\,\delta_{ij}\,\delta t$$

to first order in $\delta t$. The motion has no memory and its law does not depend on time, so away from the capture sphere $p(\mathbf r)=\langle p(\mathbf r+\delta\mathbf r)\rangle$ up to terms that vanish faster than $\delta t$. I expand the right side to second order in $\delta\mathbf r$, cancel $p(\mathbf r)$ and divide by $D\,\delta t$:

$$\nabla^2p-\nabla u\cdot\nabla p=0. \tag{1}$$

The diffusion coefficient has dropped out. It sets how long the pair takes, but not which outcome it meets.

## 3. Zero field

With $f=0$ the problem is spherical and $du/dr=r_c/r^2$. Equation (1) becomes

$$p''+\left(\frac2r-\frac{r_c}{r^2}\right)p'=0 .$$

This is first order in $p'$. Dividing by $p'$ and integrating,

$$\ln p'=-2\ln r-\frac{r_c}{r}+\text{const},\qquad p'=\frac{C}{r^2}\,e^{-r_c/r}.$$

Since $\frac{d}{dr}e^{-r_c/r}=\frac{r_c}{r^2}e^{-r_c/r}$, a second integration gives a constant plus a multiple of $e^{-r_c/r}$. I impose $p=0$ at $r=R$ and $p=1$ at $r=L$:

$$p_{R,L}(r_0)=\frac{e^{-r_c/r_0}-e^{-r_c/R}}{e^{-r_c/L}-e^{-r_c/R}} .$$

Letting $L\to\infty$,

$$p_R(r_0)=\frac{e^{-r_c/r_0}-e^{-r_c/R}}{1-e^{-r_c/R}} . \tag{2}$$

Two limits follow.

**Charged pair, point sink.** As $R\to0$ the term $e^{-r_c/R}$ vanishes, and

$$p(r_0)=e^{-r_c/r_0}. \tag{3}$$

**Neutral pair, finite sink.** As $r_c\to0$ at fixed $R$, the numerator of (2) tends to $r_c(1/R-1/r_0)$ and the denominator to $r_c/R$. Hence

$$p(r_0)=1-\frac{R}{r_0}. \tag{4}$$

If I now shrink $R$ to zero in (4), escape becomes certain. In (3) the sink is already a point, yet capture keeps a finite probability, because the attraction draws the pair in. For $r_0\gg r_c$ I can expand (3) as $1-r_c/r_0$ to first order in $r_c/r_0$. Seen from far away, the charged pair behaves like a neutral one with capture radius $r_c$.

## 4. With a field: choosing variables

It is tempting to expand (1) in powers of $f$ straight away. The trouble is that $f r\cos\theta$ is unbounded at large $r$, so the condition at infinity cannot be imposed order by order without further argument. I therefore solve the problem for any $f$ first and expand afterwards.

I look for a solution that depends on position through two dimensionless variables,

$$A=\frac{r_c}{r},\qquad B=\frac{f r}{2}(1+\cos\theta).$$

For $r>0$ their derivatives are

$$\nabla^2A=0,\qquad \nabla^2B=\frac fr,\qquad |\nabla A|^2=\frac{A^2}{r^2},\qquad |\nabla B|^2=\frac{fB}{r},\qquad \nabla A\cdot\nabla B=-\frac{AB}{r^2}.$$

The drift vector is $-\nabla u=\nabla A+f\hat{\mathbf z}$. Using $f\cos\theta=2B/r-f$, I find

$$-\nabla u\cdot\nabla A=\frac{A^2-2AB}{r^2}+\frac{fA}{r},\qquad -\nabla u\cdot\nabla B=-\frac{AB}{r^2}+\frac{fB}{r}.$$

I insert these in (1) with the chain rule and multiply by $r^2$. Subscripts on $p$ denote partial derivatives:

$$A^2p_{AA}-2AB\,p_{AB}+(A^2-2AB)\,p_A-AB\,p_B+f r\,\big[B\,p_{BB}+(1+B)\,p_B+A\,p_A\big]=0 .$$

At fixed $A$ and $B$ the product $fr$ can still vary, since a change of $\theta$ can compensate it in $B$. A function of $A$ and $B$ that works for all parameters must therefore make both parts vanish:

$$A\,p_{AA}-2B\,p_{AB}+(A-2B)\,p_A-B\,p_B=0, \tag{5}$$

$$B\,p_{BB}+(1+B)\,p_B+A\,p_A=0. \tag{6}$$

## 5. The series in $B$

I write $p=\sum_{j\ge0}g_j(A)B^j$. At $B=0$, equation (5) reads $g_0''+g_0'=0$, so $g_0$ is a constant plus a multiple of $e^{-A}$. Escape must be certain for $A\to0$ and impossible for $A\to\infty$, which leaves $g_0=e^{-A}$. The coefficient of $B^j$ in (6) gives the recursion

$$(j+1)^2g_{j+1}=-\left(j\,g_j+A\,g_j'\right).$$

The first two steps are

$$g_1=A\,e^{-A},\qquad g_2=\frac{A(A-2)}{4}\,e^{-A}. \tag{7}$$

To be sure that the whole series is the escape probability, I need its sum. I claim that it is

$$p(A,B)=e^{-A-B}\sum_{m=0}^{\infty}\sum_{k=0}^{\infty}\frac{A^m}{m!}\,\frac{B^{m+k}}{(m+k)!}. \tag{8}$$

This has a handy reading. Let $M$ and $J$ be independent Poisson variables with means $A$ and $B$. Then (8) is the probability that $M\le J$.

**Check of (5) and (6).** Let $G$ be the probability that $M=J$, and $H$ the probability that $M=J+1$:

$$G=e^{-A-B}\sum_{m\ge0}\frac{(AB)^m}{(m!)^2},\qquad H=e^{-A-B}\sum_{j\ge0}\frac{A^{j+1}B^j}{(j+1)!\,j!}.$$

Differentiating a Poisson average with respect to its mean replaces the averaged function $g(j)$ by $g(j+1)-g(j)$. Differentiating the probability of $M\le j$ with respect to $A$ gives minus the probability of $M=j$. These two rules yield

$$p_A=-G,\qquad p_B=H,\qquad G_B=H-G .$$

Term-by-term differentiation of the two sums yields

$$G_A=\frac BA H-G,\qquad (BH)_B=AG-BH .$$

For (6), I note that $Bp_{BB}+p_B=(BH)_B$. The left side is then $(AG-BH)+BH-AG=0$. For (5), the left side is

$$-A\,G_A+2B\,G_B-(A-2B)\,G-BH=(AG-BH)+(2BH-2BG)-AG+2BG-BH=0 .$$

Both equations hold. At $B=0$ only the term $m=k=0$ survives in (8), so $p=e^{-A}=g_0$. The same start and the same recursion mean that (8) is the sum of the series with coefficients (7).

## 6. Why this solution is the escape probability

A solution of (1) still needs the right boundary values. From the Poisson reading I get two bounds.

- If $M=0$, then $M\le J$. Hence $p\ge e^{-A}$.
- If $M\le J$, then either $M=0$ or $J\ge1$. Hence $p\le e^{-A}+1-e^{-B}\le e^{-A}+B$.

On a sphere of radius $L$ the first bound gives $e^{-r_c/L}\le p\le1$. On the sphere of radius $R$ the second gives $0\le p\le\delta_R$ with $\delta_R=e^{-r_c/R}+fR$, because $B\le fR$ there.

Let $h$ be the probability of reaching $L$ before $R$. It obeys (1) between the spheres, with $h=0$ on the inner and $h=1$ on the outer one. The difference $h-p$ also obeys (1), which has smooth coefficients in this shell and no term without a derivative. By the maximum principle its extremes lie on the boundary, so everywhere in the shell

$$-\delta_R\le h-p\le 1-e^{-r_c/L}.$$

I let $L\to\infty$ first and then $R\to0$. Both bounds go to zero, so $h\to p$. Thus (8) is the escape probability for a point sink at any field strength, under the premises of section 1.

One consequence needs no expansion. For $\theta=\pi$ I have $B=0$, so $p=e^{-r_c/r_0}$ at every field. A pair that starts with its hole displaced against the field has the zero-field escape probability.

## 7. Low field and the angular average

At fixed $r_0$ the series in $B$ is a power series in $f$. Its first-order part follows from $g_0$, $g_1$ and $AB=\tfrac12fr_c(1+\cos\theta)$:

$$p(r_0,\theta)=e^{-r_c/r_0}\left[1+\frac{f r_c}{2}(1+\cos\theta)\right]+O(f^2).$$

Now I assume that the initial directions are isotropic. Then $s=(1+\cos\theta)/2$ is uniformly distributed between 0 and 1, and $B=fr_0s$. The averages I need are $\langle B\rangle=fr_0/2$ and $\langle B^2\rangle=f^2r_0^2/3$. With (7),

$$\langle p\rangle=e^{-r_c/r_0}\left[1+\frac{f r_c}{2}+\frac{f^2r_c(r_c-2r_0)}{12}+O(f^3)\right]. \tag{9}$$

To first order in the field, written out,

$$\boxed{\;\langle p\rangle\simeq e^{-r_c/r_0}\left(1+\frac{eE\,r_c}{2k_BT}\right),\qquad \frac{e\,r_c}{2k_BT}=\frac{e^3}{8\pi\varepsilon_0\varepsilon\,k_B^2T^2}\;}$$

The relative slope with field contains neither $r_0$ nor $D$. In this model a low-field measurement of slope over intercept thus fixes $\varepsilon T^2$, while the intercept then fixes $r_0$ once $T$ is known.

## 8. Illustration: photogeneration in a model amorphous-selenium layer

I take a model layer in place of a characterised film of amorphous selenium. Its relative permittivity is assumed to be 6, and the separation at which the pair starts to diffuse is assumed to be 5 nm. I also assume that each absorbed photon yields one such pair, with isotropic direction. The temperature is 300 K and the field 10⁶ V/m.

The Onsager length is

$$r_c=\frac{e^2}{4\pi\varepsilon_0\varepsilon k_BT},\quad\text{here } 9.28\ \text{nm},$$

so $r_c/r_0$ is 1.86. Equation (3) gives a zero-field escape probability of 0.156, which is the number of free pairs per absorbed photon in the model.

The field enters through $eEr_c/(2k_BT)$, which is 0.180. The first-order formula then gives $\langle p\rangle$ = 0.18423.

As a check I average the full sum (8) over $s$ and obtain 0.18408. The first-order value is higher, by a fraction 8.3 × 10⁻⁴ of the full one. The sign agrees with (9): here $r_c<2r_0$, so the second-order term is negative. Adding that term gives 0.18411, closer to the full average.

The point sink can be tested too. With an assumed capture radius of 1 nm, equation (2) lowers the zero-field probability by a fraction 5.0 × 10⁻⁴. A neutral pair with the same $R$ and $r_0$ would escape with probability 0.800 according to (4). In the model, the Coulomb attraction thus reduces the zero-field yield from 0.800 to 0.156, and the applied field recovers a part of the loss.